# Fitting ion-enhanced etch yields when the beam data leave parameters undetermined: a numerical check

```python
"""
Ion-enhanced etching: bounded least squares and Fisher-matrix degeneracy.

Result under test: with surface yield Ys = A (sqrt(E) - sqrt(Eth)) and coverage
balance s R (1 - theta) = c Ys theta, the steady yield Y = Ys theta obeys
1/Y = 1/Ys + 1/(g R), g = s/c. Thus s and c cannot be separated by steady
yields, and (0,0,1,1) is a null vector of the Fisher matrix in log parameters.

E    ion energy (eV)                  R    neutral-to-ion flux ratio
A    yield slope (atom/ion/eV^0.5)    Eth  threshold energy (eV)
s    sticking probability             c    radicals removed per substrate atom
x3 = (ln A, ln Eth, ln g)             x4 = (ln A, ln Eth, ln s, ln c)
All data are synthetic, with Gaussian errors of known size SIGMA.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, differential_evolution, lsq_linear

SIGMA = 0.03
TO3 = np.array([[1., 0, 0, 0], [0, 1, 0, 0], [0, 0, 1, -1]])


def surface_yield(x, E):
    return np.exp(x[0]) * (np.sqrt(E) - np.exp(0.5 * x[1]))


def steady_yield(x3, E, R):
    ys = surface_yield(x3, E)
    supply = np.exp(x3[2]) * R
    return ys * supply / (ys + supply)


def weighted_jacobian(x3, E, R):
    ys = surface_yield(x3, E)
    supply = np.exp(x3[2]) * R
    theta = supply / (supply + ys)
    root = np.exp(0.5 * x3[1])
    q = root / (2 * (np.sqrt(E) - root))
    rows = np.column_stack([theta, -theta * q, 1 - theta])
    return rows * (ys * theta)[:, None] / SIGMA


def balance_yield(x4, E, R):
    """Yield from a numerical root of the coverage balance."""
    ys = surface_yield(x4, E)
    s, c = np.exp(x4[2:])
    theta = brentq(lambda t: s * R * (1 - t) - c * ys * t, 0, 1,
                   xtol=1e-15, rtol=1e-14)
    return ys * theta


def bounded_fit(residual, jacobian, start, lo, hi):
    """Damped Gauss-Newton with a box-constrained linear subproblem."""
    x = np.array(start, float)
    r = residual(x)
    mu = 1.0
    for iteration in range(300):
        J = jacobian(x)
        grad = J.T @ r
        if np.max(np.abs(np.clip(x - grad, lo, hi) - x)) < 1e-7:
            return x, r @ r, iteration
        M = np.vstack([J, np.sqrt(mu) * np.eye(len(x))])
        rhs = np.concatenate([-r, np.zeros(len(x))])
        p = lsq_linear(M, rhs, bounds=(lo - x, hi - x),
                       method='bvls', tol=1e-14).x
        trial = np.clip(x + p, lo, hi)
        r_trial = residual(trial)
        if r_trial @ r_trial <= (r @ r) * (1 + 1e-13) + 1e-24:
            x, r = trial, r_trial
            mu = max(mu / 10, 1e-6)
        else:
            mu *= 10
    raise AssertionError("bounded fit did not converge")


def design(energies, ratios):
    E, R = np.meshgrid(energies, ratios)
    return E.ravel().astype(float), R.ravel().astype(float)


def fit3(data, E, R, start, lo, hi):
    return bounded_fit(lambda x: (steady_yield(x, E, R) - data) / SIGMA,
                       lambda x: weighted_jacobian(x, E, R), start, lo, hi)


def covariance(x3, E, R):
    J = weighted_jacobian(x3, E, R)
    return np.linalg.inv(J.T @ J)


def profile_chi2(log_eth, data, E, R, start, lo, hi):
    """Minimum chi-square over A and g at fixed threshold."""
    def full(z):
        return np.array([z[0], log_eth, z[1]])
    keep = [0, 2]
    return bounded_fit(
        lambda z: (steady_yield(full(z), E, R) - data) / SIGMA,
        lambda z: weighted_jacobian(full(z), E, R)[:, keep],
        np.array(start)[keep], lo[keep], hi[keep])[1]


def orient(v):
    return v * np.sign(v[np.argmax(np.abs(v))])


def text(v, digits=4):
    return " ".join(f"{a:.{digits}f}" for a in v)


# Generating parameters, bounds and synthetic data
A0, ETH0, S0, C0 = 0.2, 16.0, 0.3, 3.0
true4 = np.log([A0, ETH0, S0, C0])
true3 = TO3 @ true4
energies = [49, 100, 225, 400]
ratios = [3, 10, 30, 100]
E, R = design(energies, ratios)
lo4, hi4 = np.log([0.01, 1, 0.01, 1]), np.log([2, 45, 1, 4])
lo3 = np.array([lo4[0], lo4[1], lo4[2] - hi4[3]])
hi3 = np.array([hi4[0], hi4[1], hi4[2] - lo4[3]])
start3 = np.log([0.25, 12, 0.15])
rng = np.random.default_rng(12)
data = steady_yield(true3, E, R) + SIGMA * rng.standard_normal(E.size)

# Time-dependent coverage: steady yield and relaxation rate
for e, ratio in [(49., 3.), (100., 10.), (400., 100.)]:
    ys = surface_yield(true4, e)
    rate = S0 * ratio + C0 * ys
    sol = solve_ivp(lambda f, t: S0 * ratio * (1 - t) - C0 * ys * t,
                    (0, 20), [0.], t_eval=[1 / rate, 20],
                    rtol=1e-9, atol=1e-11)
    early, late = sol.y[0]
    assert abs(ys * late - steady_yield(true3, e, ratio)) < 1e-6
    assert abs(early / late - (1 - np.exp(-1))) < 1e-6

# Sensitivities against differences of the numerically solved balance
J4_true = weighted_jacobian(true3, E, R) @ TO3
step = 1e-4
for k in range(4):
    d = step * np.eye(4)[k]
    numeric = [(balance_yield(true4 + d, e, q)
                - balance_yield(true4 - d, e, q)) / (2 * step * SIGMA)
               for e, q in zip(E, R)]
    assert np.allclose(numeric, J4_true[:, k], atol=1e-5)

# Three-parameter fit against a global optimizer
best, chi2, n_iter = fit3(data, E, R, start3, lo3, hi3)
glob = differential_evolution(
    lambda x: np.sum(((steady_yield(x, E, R) - data) / SIGMA) ** 2),
    list(zip(lo3, hi3)), seed=3, tol=1e-10, maxiter=300)
assert abs(glob.fun - chi2) < 1e-5
assert np.allclose(glob.x, best, atol=1e-3)

# Four-parameter fits: the product s*c remembers the start
starts = [(0.2, 1.2), (0.3, 2.0), (0.3, 3.0)]
ends = []
for s_start, c_start in starts:
    x, value, _ = bounded_fit(
        lambda z: (steady_yield(TO3 @ z, E, R) - data) / SIGMA,
        lambda z: weighted_jacobian(TO3 @ z, E, R) @ TO3,
        np.log([0.25, 12, s_start, c_start]), lo4, hi4)
    assert abs(value - chi2) < 1e-7
    assert np.allclose(TO3 @ x, best, atol=1e-6)
    assert abs(x[2] + x[3] - np.log(s_start * c_start)) < 1e-6
    ends.append((np.exp(x[2]), np.exp(x[3]), value))
assert max(e[1] for e in ends) > 1.3 * min(e[1] for e in ends)

# Equal chi-square at both ends of the feasible segment
g_fit = np.exp(best[2])
c_max = min(4.0, 1 / g_fit)
for c_end in (1.0, c_max):
    x = np.array([best[0], best[1], np.log(g_fit * c_end), np.log(c_end)])
    y = np.array([balance_yield(x, e, q) for e, q in zip(E, R)])
    assert abs(np.sum(((y - data) / SIGMA) ** 2) - chi2) < 1e-7

# Active upper bound on the threshold and its multiplier
cap = best[1] + np.log(0.8)


def capped(log_cap):
    upper = hi3.copy()
    upper[1] = log_cap
    begin = np.minimum(start3, upper - 0.1)
    return fit3(data, E, R, begin, lo3, upper)


x_cap, chi2_cap, _ = capped(cap)
r_cap = (steady_yield(x_cap, E, R) - data) / SIGMA
grad_cap = weighted_jacobian(x_cap, E, R).T @ r_cap
slope = (capped(cap + 1e-4)[1] - capped(cap - 1e-4)[1]) / 4e-4
assert abs(x_cap[1] - cap) < 1e-12 and grad_cap[1] < 0
assert abs(slope - grad_cap[1]) < 1e-4 * abs(grad_cap[1])

# Fisher eigenvectors at the fit, and curvature along each one
J3 = weighted_jacobian(best, E, R)
_, sv, Vt = np.linalg.svd(J3 @ TO3, full_matrices=False)
lam4 = sv ** 2
assert lam4[3] < 1e-20 * lam4[0]
assert abs(abs(Vt[3] @ np.array([0, 0, 1, 1]) / np.sqrt(2)) - 1) < 1e-10
best4 = np.array([best[0], best[1], best[2] + np.log(2.), np.log(2.)])
y_best = steady_yield(best, E, R)
eps = 1e-4
for k in range(4):
    loss = [np.sum(((steady_yield(TO3 @ (best4 + sign * eps * Vt[k]), E, R)
                     - y_best) / SIGMA) ** 2) for sign in (1, -1)]
    assert abs(np.mean(loss) / eps ** 2 - lam4[k]) < 1e-3 * lam4[k] + 1e-8

# Local covariance against repeated synthetic experiments
C3 = covariance(best, E, R)
err3 = np.sqrt(np.diag(C3))
corr = C3[0, 1] / (err3[0] * err3[1])
n_rep = 400
clean = steady_yield(true3, E, R)
fits = np.array([fit3(clean + SIGMA * rng.standard_normal(E.size),
                      E, R, start3, lo3, hi3)[0] for _ in range(n_rep)])
mc_err = fits.std(axis=0, ddof=1)
fisher_err = np.sqrt(np.diag(covariance(true3, E, R)))
assert np.all(np.abs(mc_err / fisher_err - 1) < 0.15)

# Eigenvalue spread depends on parameter scaling
scale = np.exp(best)
cond_log = np.linalg.cond(J3) ** 2
cond_raw = np.linalg.cond(J3 / scale) ** 2
assert cond_raw > 10 * cond_log

# Single energy, narrow energy spread, and saturated flux
E1, R1 = design([225], ratios)
_, sv1, V1 = np.linalg.svd(weighted_jacobian(true3, E1, R1),
                           full_matrices=False)
q1 = np.sqrt(ETH0) / (2 * (np.sqrt(225) - np.sqrt(ETH0)))
null1 = np.array([q1, 1, 0]) / np.hypot(q1, 1)
assert sv1[2] < 1e-10 * sv1[0] and abs(abs(V1[2] @ null1) - 1) < 1e-10


def weakest(spread):
    e, q = design([225 * (1 - spread), 225 * (1 + spread)], ratios)
    return np.linalg.svd(weighted_jacobian(true3, e, q),
                         compute_uv=False)[-1] ** 2


spread_ratio = weakest(0.02) / weakest(0.01)
assert abs(spread_ratio - 4) < 0.04
flux_ratio = np.sqrt(covariance(true3, E, 2000 * R)[2, 2]
                     / covariance(true3, E, 1000 * R)[2, 2])
assert abs(flux_ratio - 2) < 0.06

# Narrow design: local prediction against the full profile
narrow = [200, 220, 240, 260]
En, Rn = design(narrow, ratios)
err_narrow = np.sqrt(np.diag(covariance(true3, En, Rn)))
_, svn, Vn = np.linalg.svd(weighted_jacobian(true3, En, Rn),
                           full_matrices=False)
_, svw, Vw = np.linalg.svd(weighted_jacobian(true3, E, R),
                           full_matrices=False)
clean_n = steady_yield(true3, En, Rn)
low_profile = profile_chi2(0.0, clean_n, En, Rn, true3, lo3, hi3)
low_quadratic = (np.log(ETH0) / err_narrow[1]) ** 2
assert err_narrow[1] > 3 * fisher_err[1]
assert low_profile < 0.5 * low_quadratic


def excess(log_eth):
    return profile_chi2(log_eth, data, E, R, best, lo3, hi3) - chi2 - 1


eth_low = np.exp(brentq(excess, best[1] - 1.0, best[1]))
eth_high = np.exp(brentq(excess, best[1], best[1] + 0.6))

# One transient rate measurement lifts the exact null direction
ET, RT, DELTA = 100., 10., 0.1


def log_rate(x4):
    return np.log(np.exp(x4[2]) * RT + np.exp(x4[3]) * surface_yield(x4, ET))


j_rate = np.array([(log_rate(true4 + 1e-5 * u) - log_rate(true4 - 1e-5 * u))
                   / 2e-5 for u in np.eye(4)])
C4 = np.linalg.inv(J4_true.T @ J4_true
                   + np.outer(j_rate, j_rate) / DELTA ** 2)
ysT = surface_yield(true3, ET)
thetaT = S0 / C0 * RT / (S0 / C0 * RT + ysT)
qT = np.sqrt(ETH0) / (2 * (np.sqrt(ET) - np.sqrt(ETH0)))
h = np.array([1 - thetaT, -(1 - thetaT) * qT, thetaT])
var_c = DELTA ** 2 + h @ covariance(true3, E, R) @ h
assert abs(C4[3, 3] / var_c - 1) < 1e-5

# Printed values
print(f"True A {A0} atom/ion/eV^0.5, Eth {ETH0} eV, s {S0}, c {C0}")
print(f"Yield error sigma: {SIGMA} atom/ion; points: {E.size}")
print("Bounds A 0.01-2, Eth 1-45 eV, s 0.01-1, c 1-4")
print("Synthetic yields (atom/ion), energies (eV):", energies)
for ratio, row in zip(ratios, data.reshape(4, 4)):
    print(f"  R={ratio}: {text(row)}")
print(f"Example at {ET:.0f} eV, R={RT:.0f}, true parameters:")
print(f"  Ys {ysT:.4f} atom/ion, coverage {thetaT:.4f}")
print(f"  Y {steady_yield(true3, ET, RT):.4f} atom/ion, q {qT:.4f}")
print(f"  relaxation rate {np.exp(log_rate(true4)):.4f} per (ion/site)")
print("Start A 0.25 atom/ion/eV^0.5, Eth 12 eV, g 0.15")
print(f"Fit A: {scale[0]:.5f} atom/ion/eV^0.5")
print(f"Fit Eth: {scale[1]:.3f} eV")
print(f"Fit g=s/c: {scale[2]:.5f} (dimensionless)")
print(f"Chi-square {chi2:.4f}, dof {E.size - 3}, iterations {n_iter}")
print("Std errors of ln A, ln Eth, ln g:", text(err3))
print(f"Correlation ln A, ln Eth: {corr:.4f}")
print(f"Profile interval Eth: {eth_low:.3f} to {eth_high:.3f} eV")
print(f"Feasible segment: c 1 to {c_max:.3f}, "
      f"s {g_fit:.4f} to {g_fit * c_max:.4f}")
for (s_i, c_i), (s_f, c_f, value) in zip(starts, ends):
    print(f"Start s={s_i}, c={c_i}: end s={s_f:.4f}, "
          f"c={c_f:.4f}, chi2={value:.4f}")
print("Fisher eigenpairs in ln A, ln Eth, ln s, ln c:")
for k in range(4):
    print(f"  {lam4[k]:.4g}: {text(orient(Vt[k]))}")
print(f"Condition number, log parameters: {cond_log:.4g}")
print(f"Condition number, raw A, Eth(eV), g: {cond_raw:.4g}")
print(f"Eth capped at {np.exp(cap):.3f} eV: chi2 {chi2_cap:.4f}")
print(f"  gradient {grad_cap[1]:.4f}, slope of minimum {slope:.4f}")
print(f"Repeated fits ({n_rep}), log std errors: {text(mc_err)}")
print("Fisher at true values, log std errors:", text(fisher_err))
print("Single energy 225 eV, null vector:", text(orient(V1[2])))
print(f"Weakest eigenvalue, spread 2%/1%: {spread_ratio:.4f}")
print(f"Error of ln g, flux ratio doubled: x{flux_ratio:.4f}")
print("At true values, 3 parameters (ln A, ln Eth, ln g):")
print(f"  wide eigenvalues: {text(svw ** 2, 3)}")
print(f"  wide weakest vector: {text(orient(Vw[2]))}")
print("  narrow energies (eV):", narrow)
print(f"  narrow eigenvalues: {text(svn ** 2, 3)}")
print(f"  narrow weakest vector: {text(orient(Vn[2]))}")
print(f"  narrow log std errors: {text(err_narrow)}")
print("Narrow noise-free data, chi2 rise at Eth = 1 eV:")
print(f"  profile {low_profile:.4f}, quadratic {low_quadratic:.4f}")
print(f"Transient rate error {DELTA}: std error ln c "
      f"{np.sqrt(C4[3, 3]):.4f}, ln s {np.sqrt(C4[2, 2]):.4f}")
print("no test failed")
```

Output:

```
True A 0.2 atom/ion/eV^0.5, Eth 16.0 eV, s 0.3, c 3.0
Yield error sigma: 0.03 atom/ion; points: 16
Bounds A 0.01-2, Eth 1-45 eV, s 0.01-1, c 1-4
Synthetic yields (atom/ion), energies (eV): [49, 100, 225, 400]
  R=3: 0.1998 0.2714 0.2862 0.2960
  R=10: 0.4236 0.5093 0.6687 0.7223
  R=30: 0.4968 0.8871 1.2686 1.5633
  R=100: 0.5087 1.0758 1.7761 2.4775
Example at 100 eV, R=10, true parameters:
  Ys 1.2000 atom/ion, coverage 0.4545
  Y 0.5455 atom/ion, q 0.3333
  relaxation rate 6.6000 per (ion/site)
Start A 0.25 atom/ion/eV^0.5, Eth 12 eV, g 0.15
Fit A: 0.20586 atom/ion/eV^0.5
Fit Eth: 17.544 eV
Fit g=s/c: 0.09926 (dimensionless)
Chi-square 15.3216, dof 13, iterations 7
Std errors of ln A, ln Eth, ln g: 0.0233 0.0698 0.0290
Correlation ln A, ln Eth: 0.7709
Profile interval Eth: 16.324 to 18.762 eV
Feasible segment: c 1 to 4.000, s 0.0993 to 0.3970
Start s=0.2, c=1.2: end s=0.1543, c=1.5550, chi2=15.3216
Start s=0.3, c=2.0: end s=0.2440, c=2.4586, chi2=15.3216
Start s=0.3, c=3.0: end s=0.2989, c=3.0112, chi2=15.3216
Fisher eigenpairs in ln A, ln Eth, ln s, ln c:
  1.338e+04: 0.8230 -0.1797 0.3810 -0.3810
  1915: 0.5043 -0.2052 -0.5931 0.5931
  190.8: 0.2613 0.9621 -0.0553 0.0553
  1.32e-30: 0.0000 -0.0000 0.7071 0.7071
Condition number, log parameters: 61
Condition number, raw A, Eth(eV), g: 6.361e+05
Eth capped at 14.035 eV: chi2 23.6054
  gradient -33.2541, slope of minimum -33.2541
Repeated fits (400), log std errors: 0.0235 0.0755 0.0281
Fisher at true values, log std errors: 0.0236 0.0769 0.0292
Single energy 225 eV, null vector: 0.1789 0.9839 0.0000
Weakest eigenvalue, spread 2%/1%: 4.0010
Error of ln g, flux ratio doubled: x1.9855
At true values, 3 parameters (ln A, ln Eth, ln g):
  wide eigenvalues: 11460.371 1094.244 158.031
  wide weakest vector: 0.2440 0.9642 -0.1041
  narrow energies (eV): [200, 220, 240, 260]
  narrow eigenvalues: 14650.432 1290.987 1.719
  narrow weakest vector: 0.1771 0.9842 -0.0015
  narrow log std errors: 0.1356 0.7506 0.0261
Narrow noise-free data, chi2 rise at Eth = 1 eV:
  profile 2.4780, quadratic 13.6434
Transient rate error 0.1: std error ln c 0.1006, ln s 0.1024
no test failed
```
